**Toughening of porous organosilicate glass by chain pull-out**

The program tests the steady toughness G_c = G_tip + ∫σ dδ, where σ is the bridging traction and δ the crack opening, and the pull-out work W = nτL²/24. Here n is the number of bridging chains per area, τ the friction force per embedded length and L the contour length. It asserts that a numerically solved double cantilever obeys the energy balance for complete and incomplete bridging, and that monomer-by-monomer sums reproduce the traction and the work. Further assertions cover the mean end-to-end reach of random walks, which sets the number of bridges, the M^{3/2} growth of W with molar mass M, the optimum set by chain scission, the work of broken chains and the near-tip opening. For polystyrene of 60 kg/mol with the assumed friction, the output gives W = 0.81 J/m² on top of an assumed tip toughness of 2.0 J/m². The optimum molar mass is 87 kg/mol, with W = 1.40 J/m². The program also sizes neglected effects; the friction at tenfold speed rises by a factor of 1.25 or 7.5, depending on the size of the jumping unit.

## Program and output

```python
# Result under test: a crack bridged by polymer chains has steady toughness
#   G_c = G_tip + integral of sigma(delta) d(delta),
# and chains sliding out of pores against friction give
#   sigma = n*tau*(L/2 - delta)^2/L,   W = n*tau*L^2/24.
# delta: crack opening; n: bridging chains per area; L: contour length;
# tau: friction force per embedded length; W: pull-out work per crack area.
# Chains break when the force reaches f_break. SI units inside the program.
import numpy as np
from scipy.constants import N_A, k as k_B
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------- energy balance: numerical double cantilever, scaled units ----------
def scaled_traction(opening):
    return 6.0 * max(0.0, 1.0 - opening)**2

def far_energy_release(tip_energy, end_opening):
    """Arms with EI = 1; bridges exist up to end_opening; no end shear."""
    def rhs(x, y):
        return [y[1], y[2], y[3], -scaled_traction(2 * y[0])]
    def shear_zero(x, y):
        return y[3]
    shear_zero.terminal, shear_zero.direction = True, -1
    def too_open(x, y):
        return y[0] - end_opening
    too_open.terminal = True
    def run(shear):
        s = solve_ivp(rhs, (0, 20), [0, 0, np.sqrt(tip_energy), shear],
                      events=[shear_zero, too_open], rtol=1e-9, atol=1e-11,
                      max_step=0.05)
        return s.y[:, -1]
    root = brentq(lambda q: run(q)[0] - end_opening / 2, 1e-3, 50, xtol=1e-10)
    return run(root)[2]**2

beam_rows = []
for end in (1.0, 0.4):
    from_beam = far_energy_release(1.0, end)
    from_integral = 1.0 + quad(scaled_traction, 0, end)[0]
    assert abs(from_beam / from_integral - 1) < 1e-3
    beam_rows.append((end, from_beam, from_integral))

# ---------- inputs: polystyrene in a porous organosilicate film ----------
molar_mass = 60.0            # kg/mol
monomer_mass = 0.10415       # kg/mol
monomer_length = 0.25e-9     # m, contour length per monomer
density = 1050.0             # kg/m^3
porosity = 0.5               # pores completely filled
coil_constant = 4.3e-18      # m^2 per (kg/mol), R^2 = constant * M
coil_constant *= 1.0         # equals 0.0043 nm^2 per (g/mol)
friction_monomer = 6e-12     # N
f_break = 2.5e-9             # N
chain_stiffness = 40e-9      # N per unit strain
G_tip = 2.0                  # J/m^2
temperature = 298.0          # K
tau = friction_monomer / monomer_length

def chain_data(mass):
    number = int(round(mass / monomer_mass))
    coil = np.sqrt(coil_constant * mass)
    chains_per_volume = porosity * density * N_A / mass
    bridges = chains_per_volume * coil * np.sqrt(2 / (3 * np.pi))
    return number, number * monomer_length, coil, bridges

N, L, R, n = chain_data(molar_mass)
delta_c = L / 2

# ---------- pull-out enumerated monomer by monomer ----------
def mean_heat(number):
    """Mean friction heat per chain; short parts that are too long break."""
    cut = np.arange(number + 1)
    short = np.minimum(cut, number - cut)
    path = (np.arange(number // 2 + 1) - 0.5) * monomer_length
    path[0] = 0.0
    heat = friction_monomer * np.cumsum(path)[short]
    return np.mean(np.where(short * friction_monomer <= f_break, heat, 0.0))

def traction(opening):
    return n * tau * max(0.0, L / 2 - opening)**2 / L

cuts = np.arange(N + 1)
short_part = np.minimum(cuts, N - cuts)
for steps in (0, N // 8, N // 4):
    direct = n * np.mean(friction_monomer * np.maximum(short_part - steps, 0))
    assert abs(direct / traction(steps * monomer_length) - 1) < 0.02
W = n * tau * L**2 / 24
W_area = quad(traction, 0, delta_c)[0]
W_heat = n * mean_heat(N)
assert abs(W_area / W - 1) < 1e-6
assert abs(W_heat / W - 1) < 0.01      # finite number of monomers
f_max = tau * L / 2
assert f_max < f_break
G_total = G_tip + W

# ---------- mean reach and repeated crossings from random walks ----------
kuhn = R**2 / L
segments = int(round(L / kuhn))
rng = np.random.default_rng(7)
walks = 30000
z = np.cumsum(rng.uniform(-kuhn, kuhn, (walks, segments)), axis=1)
z = np.hstack([np.zeros((walks, 1)), z])
reach = np.abs(z[:, -1])
reach_formula = R * np.sqrt(2 / (3 * np.pi))
assert abs(reach.mean() / reach_formula - 1) < 0.025
plane = z[:, -1] * rng.uniform(0, 1, walks)
above = z > plane[:, None]
crossed = above[:, 1:] != above[:, :-1]
count = crossed.sum(axis=1)
assert np.all(count % 2 == 1)
mean_crossings = np.average(count, weights=reach)
order = np.cumsum(crossed, axis=1)

def work_factor(which):
    place = np.argmax(order == which[:, None], axis=1) + 0.5
    part = np.minimum(place, segments - place) / segments
    return np.average(part**2, weights=reach) * 12

factor_middle = work_factor((count + 1) // 2)
factor_first = work_factor(np.ones(walks, dtype=int))

# ---------- short-chain control and scission optimum ----------
def film_work(mass):
    return chain_data(mass)[3] * mean_heat(chain_data(mass)[0])

short_mass = molar_mass / 10
W_short = film_work(short_mass)
assert abs(np.log10(W_heat / W_short) - 1.5) < 0.03
length_break = f_break / tau
mass_peak = 2 * length_break / monomer_length * monomer_mass
scan = np.arange(200, 2001) * monomer_mass
scan_work = np.array([film_work(m) for m in scan])
mass_scan = scan[np.argmax(scan_work)]
assert abs(mass_scan / mass_peak - 1) < 0.01
mass_long = 2 * mass_peak
N_long, L_long, R_long, n_long = chain_data(mass_long)
W_long = n_long * tau * length_break**3 / (3 * L_long)
assert abs(film_work(mass_long) / W_long - 1) < 0.02

# ---------- work lost by a chain that breaks: discrete force balance ----------
forces = np.linspace(0, f_break, 801)
index = np.arange(int(f_break / friction_monomer) + 2)
tension = np.maximum(forces[:, None] - friction_monomer * (index + 0.5), 0)
stretch = 2 * tension.sum(axis=1) * monomer_length / chain_stiffness
work_discrete = np.sum((forces[1:] + forces[:-1]) / 2 * np.diff(stretch))
work_broken = 2 * f_break**3 / (3 * chain_stiffness * tau)
assert abs(work_discrete / work_broken - 1) < 0.01
broken_fraction = 1 - 2 * length_break / L_long
W_broken = n_long * broken_fraction * work_broken
stretch_ratio = (2 * f_max**3 / (3 * chain_stiffness * tau)) / (f_max**2 / (2 * tau))

# ---------- crack growth needed to develop the bridges ----------
def near_tip_opening(x, modulus, energy):
    return 8 * np.sqrt(energy / modulus) * np.sqrt(x / (2 * np.pi))

E_film, E_silicon = 8e9, 160e9
# closure work over a unit distance, with x = s^2 to remove the singularity
K_I = np.sqrt(E_film * G_total)
closure = quad(lambda s: 2 * K_I / np.sqrt(2 * np.pi)
               * near_tip_opening(1 - s * s, E_film, G_total), 0, 1)[0] / 2
assert abs(closure / G_total - 1) < 1e-6

def zone(modulus):
    return brentq(lambda x: near_tip_opening(x, modulus, G_total) - delta_c,
                  1e-12, 1.0, xtol=1e-14)

zone_film, zone_silicon = zone(E_film), zone(E_silicon)
growth = 5e-6
opening_growth = near_tip_opening(growth, E_silicon, G_total)
share_growth = quad(traction, 0, min(opening_growth, delta_c))[0] / W

# ---------- rate dependence: thermally activated sliding, ten times faster ----
def faster_ratio(force, jump):
    a = force * jump / 2 / (k_B * temperature)
    return brentq(lambda r: np.sinh(r * a) / np.sinh(a) - 10, 1, 20)

ratio_monomer = faster_ratio(friction_monomer, monomer_length)
ratio_kuhn = faster_ratio(tau * kuhn, kuhn)

# ---------- surface energy without bridging; permittivity of the film ----------
surface_energy = 0.04
W_surface = 2 * surface_energy * porosity
k_skeleton, k_polymer = 3.0, 2.6

def film_permittivity(k_pore):
    def balance(k):
        return ((1 - porosity) * (k_skeleton - k) / (k_skeleton + 2 * k)
                + porosity * (k_pore - k) / (k_pore + 2 * k))
    return brentq(balance, min(k_pore, k_skeleton), max(k_pore, k_skeleton))

k_empty, k_filled = film_permittivity(1.0), film_permittivity(k_polymer)

# ---------- printed numbers ----------
for end, a, b in beam_rows:
    print(f"scaled beam, end opening {end:.1f}: G beam {a:.4f}, integral {b:.4f}")
print(f"molar mass: {molar_mass:.0f} kg/mol; monomers: {N}")
print(f"monomer mass: {monomer_mass*1e3:.2f} g/mol")
print(f"contour length per monomer: {monomer_length*1e9:.2f} nm")
print(f"polymer density: {density/1000:.2f} g/cm3; porosity: {porosity:.2f}")
print(f"coil constant R^2/M: {coil_constant*1e18:.2f} nm2 per kg/mol")
print(f"friction per monomer: {friction_monomer*1e12:.1f} pN")
print(f"friction per length tau: {tau*1e3:.1f} pN/nm")
print(f"scission force: {f_break*1e9:.2f} nN")
print(f"chain stiffness: {chain_stiffness*1e9:.0f} nN per unit strain")
print(f"contour length L: {L*1e9:.1f} nm; coil size R: {R*1e9:.2f} nm")
print(f"chains per film volume: {porosity*density*N_A/molar_mass*1e-27:.5f} per nm3")
print(f"mean end-to-end reach, formula: {reach_formula*1e9:.2f} nm")
print(f"mean end-to-end reach, random walks: {reach.mean()*1e9:.2f} nm")
print(f"bridging chains n: {n*1e-18:.4f} per nm2")
print(f"largest chain force: {f_max*1e9:.2f} nN")
print(f"peak traction: {traction(0)/1e6:.1f} MPa")
print(f"final opening: {delta_c*1e9:.1f} nm")
print(f"pull-out work W, formula: {W:.3f} J/m2")
print(f"pull-out work W, monomer heat sum: {W_heat:.3f} J/m2")
print(f"tip toughness: {G_tip:.2f} J/m2; total: {G_total:.2f} J/m2")
print(f"toughness gain: {100*W/G_tip:.0f} percent")
print(f"control at {short_mass:.0f} kg/mol: W = {W_short:.4f} J/m2")
print(f"longest part that slides out: {length_break*1e9:.1f} nm")
print(f"best molar mass: formula {mass_peak:.1f}, scan {mass_scan:.1f} kg/mol")
print(f"largest W in scan: {scan_work.max():.2f} J/m2")
print(f"at {mass_long:.1f} kg/mol: pull-out W = {W_long:.3f} J/m2")
print(f"same mass, broken chains: {100*broken_fraction:.0f} percent")
print(f"same mass, work of broken chains: {W_broken:.3f} J/m2")
print(f"loading work / pull-out work, longest part: {stretch_ratio:.3f}")
print(f"Kuhn length: {kuhn*1e9:.2f} nm; Kuhn segments: {segments}")
print(f"mean plane crossings per bridging chain: {mean_crossings:.1f}")
print(f"W factor if middle crossing holds: {factor_middle:.2f}")
print(f"W factor if first crossing holds: {factor_first:.2f}")
print(f"plane-strain moduli: film {E_film/1e9:.0f}, silicon {E_silicon/1e9:.0f} GPa")
print(f"bridged length, film modulus: {zone_film*1e6:.2f} um")
print(f"bridged length, silicon modulus: {zone_silicon*1e6:.1f} um")
print(f"opening after {growth*1e6:.0f} um growth: {opening_growth*1e9:.1f} nm")
print(f"share of W reached there: {share_growth:.2f}")
print(f"temperature: {temperature:.0f} K")
print(f"friction ratio, 10x speed, monomer jumps: {ratio_monomer:.2f}")
print(f"friction ratio, 10x speed, Kuhn jumps: {ratio_kuhn:.2f}")
print(f"polymer surface energy: {surface_energy:.2f} J/m2")
print(f"surface work without bridges: {W_surface:.3f} J/m2")
print(f"permittivity inputs: skeleton {k_skeleton:.1f}, polymer {k_polymer:.1f}")
print(f"film permittivity: empty {k_empty:.2f}, filled {k_filled:.2f}")
print("every check passed")
```

Printed output:

```
scaled beam, end opening 1.0: G beam 3.0000, integral 3.0000
scaled beam, end opening 0.4: G beam 2.5680, integral 2.5680
molar mass: 60 kg/mol; monomers: 576
monomer mass: 104.15 g/mol
contour length per monomer: 0.25 nm
polymer density: 1.05 g/cm3; porosity: 0.50
coil constant R^2/M: 4.30 nm2 per kg/mol
friction per monomer: 6.0 pN
friction per length tau: 24.0 pN/nm
scission force: 2.50 nN
chain stiffness: 40 nN per unit strain
contour length L: 144.0 nm; coil size R: 16.06 nm
chains per film volume: 0.00527 per nm3
mean end-to-end reach, formula: 7.40 nm
mean end-to-end reach, random walks: 7.40 nm
bridging chains n: 0.0390 per nm2
largest chain force: 1.73 nN
peak traction: 33.7 MPa
final opening: 72.0 nm
pull-out work W, formula: 0.808 J/m2
pull-out work W, monomer heat sum: 0.807 J/m2
tip toughness: 2.00 J/m2; total: 2.81 J/m2
toughness gain: 40 percent
control at 6 kg/mol: W = 0.0255 J/m2
longest part that slides out: 104.2 nm
best molar mass: formula 86.8, scan 86.8 kg/mol
largest W in scan: 1.40 J/m2
at 173.6 kg/mol: pull-out W = 0.497 J/m2
same mass, broken chains: 50 percent
same mass, work of broken chains: 0.124 J/m2
loading work / pull-out work, longest part: 0.058
Kuhn length: 1.79 nm; Kuhn segments: 80
mean plane crossings per bridging chain: 4.9
W factor if middle crossing holds: 1.00
W factor if first crossing holds: 0.78
plane-strain moduli: film 8, silicon 160 GPa
bridged length, film modulus: 1.45 um
bridged length, silicon modulus: 29.0 um
opening after 5 um growth: 29.9 nm
share of W reached there: 0.80
temperature: 298 K
friction ratio, 10x speed, monomer jumps: 7.50
friction ratio, 10x speed, Kuhn jumps: 1.25
polymer surface energy: 0.04 J/m2
surface work without bridges: 0.040 J/m2
permittivity inputs: skeleton 3.0, polymer 2.6
film permittivity: empty 1.82, filled 2.80
every check passed
```
